# The planar Dirac-Coulomb problem and its critical coupling of one half, part 2

An electron obeying the Dirac equation moves in a plane around a fixed charge $Z$, which attracts it with the potential $-2Z/r$. We seek its bound levels and ask when the charge must be given a finite size. In Rydberg atomic units $\hbar=1$, $m=1/2$, $e^2=2$ and $c=2/\alpha$, with $\alpha$ the fine-structure constant. Lengths are in bohr and energies in rydberg (Ry). The energy $E$ includes the rest energy $mc^2=2/\alpha^2$, and bound states lie in $-mc^2<E<mc^2$.

We use $g=Z\alpha$, $\rho=r/\alpha$, $\epsilon=E/mc^2$ and $\lambda=\sqrt{1-\epsilon^2}$. The angular momentum $j$ takes the values $\pm\tfrac12,\pm\tfrac32,\dots$. Apart from angular factors, the two spinor components are $F/\sqrt r$ and $iG/\sqrt r$. With a prime denoting $d/d\rho$, the radial functions obey

$$F'=\frac j\rho F-\left(1+\epsilon+\frac g\rho\right)G,\qquad
G'=-\frac j\rho G+\left(\epsilon-1+\frac g\rho\right)F. \tag{1}$$

For a point charge with $g<|j|$, the two behaviours near the origin are

$$\rho^{\gamma}\begin{pmatrix}g\\ j-\gamma\end{pmatrix},\qquad
\rho^{-\gamma}\begin{pmatrix}g\\ j+\gamma\end{pmatrix}. \tag{2}$$

For $|j|=\tfrac12$ both are normalizable there. The criterion used to choose between them is that the potential energy near the origin, proportional to $\int(F^2+G^2)\,d\rho/\rho$, must converge. This selects $\rho^{+\gamma}$ and gives the levels

$$\boxed{E=\frac{mc^2}{\sqrt{1+\dfrac{(Z\alpha)^2}{(n+\gamma)^2}}},\qquad \gamma=\sqrt{j^2-(Z\alpha)^2}} \tag{7}$$

for $0<Z\alpha<|j|$. Here $n$ is the degree of the polynomial in the radial functions, which also contain the factor $\rho^\gamma e^{-\lambda\rho}$. It takes the values $n=0,1,2,\dots$ for $j>0$ and $n=1,2,\dots$ for $j<0$. For $n=0$, $\epsilon=\gamma/j$ and $\lambda=g/j$.

Below, $J_0$ and $J_1$ are Bessel functions. In the comparison with space, $\boldsymbol\sigma$ denotes the Pauli matrices, $\mathbf p$ the momentum, and $\mathbf L$ the orbital angular momentum with quantum number $l$.

### A shrinking shell selects the same solution

Put the charge on a shell of radius $R$, with $\rho_R=R/\alpha$. Outside, the potential is unchanged. Inside, it has the constant value $-2Z/R$, so $g/\rho$ in (1) is replaced by $g/\rho_R$. Take $j=\tfrac12$ and $g<\tfrac12$. For a very small shell $1\pm\epsilon$ is negligible beside $g/\rho_R$. With $u=\rho/\rho_R$ the inner equations are

$$\frac{dF}{du}=\frac{F}{2u}-gG,\qquad \frac{dG}{du}=-\frac{G}{2u}+gF .$$

Their regular solution is $F=\sqrt u\,J_0(gu)$, $G=\sqrt u\,J_1(gu)$, as follows from $J_0'=-J_1$ and $J_1'(x)=J_0(x)-J_1(x)/x$. At the shell, then,

$$\tau=\frac GF=\frac{J_1(g)}{J_0(g)} .$$

Just outside, the solution is the mixture $\rho^\gamma(g,j-\gamma)+B\rho^{-\gamma}(g,j+\gamma)$. Put $B=\beta\rho_R^{2\gamma}$. Matching the ratio $G/F$ at $\rho_R$ gives

$$j-\gamma+\beta(j+\gamma)=g\tau(1+\beta),\qquad
\beta=-\frac{j-\gamma-g\tau}{j+\gamma-g\tau}.$$

For $g\le\tfrac12$ the Bessel series give $J_1(g)\le g/2$ and $J_0(g)\ge15/16$, so $g\tau\le\tfrac{8}{15}g^2$. Also $j-\gamma=g^2/(j+\gamma)\ge g^2$, because $j+\gamma\le1$. The numerator and denominator are positive, and $\beta$ is finite and negative. Hence $B$ vanishes as $\rho_R^{2\gamma}$, and the shell selects $\rho^{+\gamma}$.

The energy shift follows from comparing the point-charge state $F_0,G_0,\epsilon_0$ with the shell state. Equation (1) gives

$$\frac{d}{d\rho}(F_0G-G_0F)=(\epsilon-\epsilon_0)(F_0F+G_0G),$$

since the terms with $j$ and $g$ cancel. Integrate from $\rho_R$ to infinity, where the functions vanish. At $\rho_R$ the bracket on the left is, to leading order,

$$B\,[g(j+\gamma)-(j-\gamma)g]=2\gamma gB .$$

Therefore

$$\epsilon-\epsilon_0\simeq-\frac{2\gamma g\,\beta\,\rho_R^{2\gamma}}{\int_0^\infty(F_0^2+G_0^2)\,d\rho}>0. \tag{8}$$

Spreading the charge raises the level, as it should, because the attraction inside the shell is weaker. The power is small when $\gamma$ is small, so the point limit is approached ever more slowly near the threshold.

### The lowest level

For $n=0$, $j=\tfrac12$ the results are

$$E=2\gamma\,mc^2=mc^2\sqrt{1-4(Z\alpha)^2},\qquad F,G\propto r^\gamma e^{-2Zr}. \tag{9}$$

The exponential follows from $\lambda=2g$ and $\lambda\rho=2Z\alpha\,r/\alpha=2Zr$. The decay length $1/(2Z)$ stays finite at $g=\tfrac12$. The change happens in the power $r^\gamma$, close to the charge.

The mean inverse distance is a ratio of two gamma functions:

$$\left\langle\frac1\rho\right\rangle=
\frac{\int\rho^{2\gamma-1}e^{-2\lambda\rho}d\rho}{\int\rho^{2\gamma}e^{-2\lambda\rho}d\rho}
=2\lambda\,\frac{\Gamma(2\gamma)}{\Gamma(2\gamma+1)}=\frac\lambda\gamma=\frac{2g}\gamma .$$

Since $V=-mc^2g/\rho$,

$$\langle V\rangle=-\frac{2g^2}{\gamma}mc^2=-\frac{4g^2}{\sqrt{1-4g^2}}\,mc^2. \tag{10}$$

It diverges as $g\to\tfrac12$, while the total energy goes to zero. The kinetic energy compensates the divergence. The slope $dE/dg=-mc^2\langle1/\rho\rangle$ diverges too, so the energy curve meets the threshold vertically.

### Weak coupling

Let $N=n+|j|$. For small $g$, $\gamma=|j|-g^2/(2|j|)+O(g^4)$, and

$$\frac{g^2}{(n+\gamma)^2}=\frac{g^2}{N^2}+\frac{g^4}{N^3|j|}+O(g^6).$$

Use $(1+x)^{-1/2}=1-\tfrac12x+\tfrac38x^2+\dots$ and multiply by $mc^2=2/\alpha^2$:

$$E-mc^2=-\frac{Z^2}{N^2}-\frac{\alpha^2Z^4}{N^3}\left(\frac1{|j|}-\frac3{4N}\right)+\dots\ \text{Ry}. \tag{11}$$

The first term is the nonrelativistic planar spectrum, with $N=\tfrac12,\tfrac32,\dots$. Its lowest level is $-4Z^2$ Ry, four times as deep as the $-Z^2$ Ry of the atom in space. The second term separates levels of equal $N$ and different $|j|$.

### A worked case: $Z=40$

The coupling is $g=0.29189$ and the rest energy is $37\,557.7$ Ry. For $|j|=\tfrac12$,

$$\gamma=\sqrt{0.25-0.08520}=0.40595 .$$

The lowest level has $\epsilon=2\gamma=0.81191$, so

$$E-mc^2=-0.18809\times37\,557.7\ \text{Ry}\approx-7064\ \text{Ry},$$

or $-96.1$ keV. For $n=1$, $n+\gamma=1.40595$ and $g/(n+\gamma)=0.20761$. Equation (7) gives $\epsilon=0.97912$ and a level at $-784$ Ry. The levels $E-mc^2$ in Ry are:

| $n$ | $j$ | Dirac | nonrelativistic |
|---|---|---|---|
| 0 | $1/2$ | $-7064.4$ | $-6400.0$ |
| 1 | $\pm1/2$ | $-784.2$ | $-711.1$ |
| 0 | $3/2$ | $-718.0$ | $-711.1$ |
| 1 | $-3/2$ | $-259.3$ | $-256.0$ |

The nonrelativistic value of the lowest level misses 664 Ry, or 9.4 percent of the Dirac binding energy. For $n=0$, $j=\tfrac32$ it misses about 1 percent. The mean potential energy of the lowest state, from (10), is

$$-\frac{2\times0.08520}{0.40595}\times37\,557.7\ \text{Ry}\approx-15\,765\ \text{Ry}.$$

These levels were tested by integrating the radial equations for a very small shell, without assuming the exponent $\gamma$. The two sets agree within $10^{-8}mc^2$. In the same way, the energy shift between shells of about $10^{-10}$ and $6\times10^{-9}$ bohr was found to vary as $R^{0.8119}$, in agreement with $2\gamma=0.8119$ in (8). These radii are far below nuclear size. Equation (8) is the leading term for a shrinking shell, and it holds less accurately for a larger one. The table refers to a point charge. A shell of $10^{-4}$ bohr (5.3 fm) raises the lowest level by about 232 Ry, where (8) gives 243 Ry. This is 3.3 percent of the binding energy and about a third of the 664 Ry relativistic correction. The same shell splits the $n=1$ pair into $-773$ Ry for $j=+\tfrac12$ and $-783$ Ry for $j=-\tfrac12$.

### Reaching one half

Equation (7) needs a real $\gamma$, hence $Z\alpha<|j|$. The first channels to fail are $j=\pm\tfrac12$:

$$\boxed{(Z\alpha)_{\rm c}=\tfrac12,\qquad Z_{\rm c}=\frac1{2\alpha}\approx68.5}$$

At $Z=60$ the lowest level is at $E=0.483\,mc^2$, and at $Z=68$ it is at $0.123\,mc^2$. At the threshold it reaches $E=0$, in the middle of the gap. At the point-charge threshold itself, therefore, no level has met the negative continuum at $-mc^2$. For a charge of finite size that happens at a larger coupling, which approaches one half only as the radius shrinks to zero.

Above one half the exponents are $\pm i\nu$, with $\nu=\sqrt{g^2-\tfrac14}$. Real solutions oscillate as functions of $\nu\ln\rho$ without dying out, and their potential energy diverges logarithmically at the origin. The earlier criterion rejects them all. The equation then lacks a condition at short distance, which the size of the charge can supply. Channels with $|j|\ge\tfrac32$ keep a real exponent until $g=|j|$.

### When a finite charge becomes critical

For a shell the spectrum is well defined above one half as well. The relevant question is at which coupling its lowest level reaches $-mc^2$. Describe the radial functions by an angle, $\tan\theta=G/F$. Then

$$\frac{d\theta}{d\rho}=\frac{FG'-GF'}{F^2+G^2}.$$

Inserting (1) and writing $x=\ln\rho$,

$$\frac{d\theta}{dx}=\rho(\epsilon-\cos2\theta)+g-j\sin2\theta. \tag{12}$$

Take $j=\tfrac12$. At small $\rho$ the first term is negligible. For $g<j$ the angle comes to rest where $\sin2\theta=g/j$, which is the power law. For $g>j$ the right side is positive, and the angle cannot rest. It moves slowly near $\theta=\pi/4$, where the right side is only $g-j$.

The interval in $x$ for a full turn by $\pi$ follows with $t=\tan\theta$:

$$\int_0^\pi\frac{d\theta}{g-j\sin2\theta}=\int_{-\infty}^{\infty}\frac{dt}{gt^2-2jt+g}=\frac{\pi}{\sqrt{g^2-j^2}}=\frac\pi\nu .$$

For the lowest level at $\epsilon=-1$ the angle starts at the shell with $\tan\theta=J_1(g)/J_0(g)$. Near $g=\tfrac12$ this tangent is about $0.26$. It is less than 1, so the angle lies below $\pi/4$.

At large $\rho$, (1) gives $G'\simeq-2F$ and $F'\simeq-gG/\rho$. The decaying solution is $G\sim e^{-\sqrt{8g\rho}}$, with $G/F=\sqrt{2\rho/g}$, so $\theta$ tends to $\pi/2$. Followed inward at $g=j$, it stays above $\pi/4$: at that angle (12) gives $d\theta/dx=-\rho<0$, so an outward path cannot cross it upward.

The angle must therefore pass the slow region once between the shell and $\rho\sim1$. The rest of the full turn avoids $\pi/4$ and contributes a bounded amount as $g\to j$. With $L=\ln(1/\rho_R)$,

$$\frac\pi\nu=L+C+\dots,\qquad g\simeq\frac12+\frac{\pi^2}{(L+C)^2}, \tag{13}$$

where $C$ is a constant. The second form uses $\nu^2=(g-\tfrac12)(g+\tfrac12)$ with $g+\tfrac12\simeq1$. As the shell shrinks, its critical coupling falls to one half, but the excess decreases only as the inverse square of a logarithm.

Numerical integration gives $g=0.50569$, $0.50148$ and $0.50038$ for $L=40$, $80$ and $160$. Between the last two, $\pi/\nu$ grows by $1.0000$ per unit of $L$, as (13) requires. Such shells are far smaller than any nucleus and serve only to test the limit.

For $R=10^{-4}$ bohr (5.3 fm, of the order of a nuclear size), the critical coupling is $0.753$, or $Z\approx103$. This is 51 percent above the point-charge value. The number depends on the radius: a shell of $1.5\times10^{-4}$ bohr gives $Z\approx108$. The decision in a calculation is then as follows. Below $Z\approx68$ a point charge with $r^{+\gamma}$ is a consistent model, but for $j=\tfrac12$ its levels differ noticeably from those of a charge of nuclear size, because the shift caused by the size falls off slowly with the radius. For the shell of $10^{-4}$ bohr the lowest level rises by 0.4 percent of its binding energy at $Z=10$, 3 percent at $Z=40$, 12 percent at $Z=60$ and 30 percent at $Z=68$. At each of these charges the rise is between a third and four fifths of the relativistic correction. Above that value the radius is part of the problem.

### Why the limit in space is twice as large

In space the Dirac equation has two two-component parts, coupled by $\boldsymbol\sigma\cdot\mathbf p$. From $(\boldsymbol\sigma\cdot\hat{\mathbf r})^2=1$ and the product rule of the Pauli matrices,

$$\boldsymbol\sigma\cdot\mathbf p=-i\,\boldsymbol\sigma\cdot\hat{\mathbf r}\left(\partial_r-\frac{\boldsymbol\sigma\cdot\mathbf L}{r}\right).$$

Let $k$ be the eigenvalue of $\boldsymbol\sigma\cdot\mathbf L+1$. For total angular momentum $\mathcal J=l\pm\tfrac12$, the value of $\boldsymbol\sigma\cdot\mathbf L=\mathcal J(\mathcal J+1)-l(l+1)-\tfrac34$ is $l$ or $-(l+1)$. Hence $k=l+1$ or $k=-l$, which is $\pm(\mathcal J+\tfrac12)$, a nonzero integer. The factor $\boldsymbol\sigma\cdot\hat{\mathbf r}$ keeps $\mathcal J$ and changes $l$ by one, so it reverses the sign of $k$.

With radial functions $F/r$ and $G/r$, the upper part gives

$$\left(\frac{d}{dr}-\frac{k-1}{r}\right)\frac Fr=\frac1r\left(F'-\frac krF\right).$$

The lower part has $-k$ in place of $k$ and gives $(G'+kG/r)/r$. These are the planar expressions with $j$ replaced by $k$. The exponent is $\sqrt{k^2-g^2}$, and the smallest $|k|$ is 1, so the threshold is $Z\alpha=1$, or $Z\approx137$. The planar threshold is half as large because the smallest angular number in (1) is one half instead of one.

For the same shell of $10^{-4}$ bohr, the critical charge in space is $Z\approx167$, which is 22 percent above the point-charge value. It also depends on the charge model: a shell of $1.5\times10^{-4}$ bohr gives $Z\approx171$, and a uniform sphere of radius $1.2(2.5Z)^{1/3}$ fm gives $Z\approx170$. The point-charge levels and the critical couplings for $L=40$, $80$, $160$ and for $R=10^{-4}$ bohr are in the numerical output below.

## Table of computed values

```
fine-structure constant alpha = 0.007297353
rest energy mc^2 = 37557.730 Ry
Z = 40, coupling Z alpha = 0.291894
gamma for |j|=1/2: 0.405953
gamma for |j|=3/2: 1.471325
largest planar equation residual / mc^2 = 1.0e-16
spatial equation residual / mc^2 = 2.8e-17
E - mc^2 in Ry: formula, tiny shell, nonrelativistic
 n=0 j=+0.5: -7064.3842, -7064.3842, -6400.0000
 n=1 j=+0.5: -784.1674, -784.1674, -711.1111
 n=1 j=-0.5: -784.1674, -784.1674, -711.1111
 n=0 j=+1.5: -717.9737, -717.9737, -711.1111
 n=1 j=-1.5: -259.2657, -259.2657, -256.0000
lowest level, E - mc^2 = -96.1158 keV
lowest level, E/mc^2 = 0.811906
shell-shift power: measured 0.81190, 2 gamma = 0.81191
mean potential energy, lowest level = -15765.372 Ry
decay length 1/(2Z) = 0.01250 bohr
Z = 1, E - mc^2 in Ry: tiny shell, two-term expansion
 n=0 j=+0.5: -4.0002130, -4.0002130
 n=1 j=+0.5: -0.4444681, -0.4444681
 n=0 j=+1.5: -0.4444471, -0.4444471
lowest level near threshold: Z, Z alpha, gamma, E/mc^2, shell
 60, 0.437841, 0.241444, 0.482888, 0.482888
 68, 0.496220, 0.061366, 0.122731, 0.122731
point-charge threshold, plane: Z = 68.518
point-charge threshold, space: Z = 137.036
coupling for E = -mc^2; L = -ln(R/alpha), R in bohr
 plane, L=40: Z alpha = 0.505689
 plane, L=80: Z alpha = 0.501482
 plane, L=160: Z alpha = 0.500378
 plane, growth of pi/nu per unit L = 1.000020
 space, L=40: Z alpha = 1.003122
 space, L=80: Z alpha = 1.000776
 space, L=160: Z alpha = 1.000193
 space, growth of pi/nu per unit L = 0.999965
shell radius R = 0.0001 bohr
 plane: Z alpha = 0.75324, critical Z = 103.22
 space: Z alpha = 1.21626, critical Z = 166.67
```
